# Current density with the gauge origin at each point: d(r) = r: a numerical check

```python
"""
Continuous set of gauge origins d(r) = r for the magnetically induced current.

Result under test (atomic units, electron charge -1, unit field along z):
    j(r) = j_L(r) + (1/2) Pi(r) . (z_hat x r)
j_L : paramagnetic particle current, response to half the angular momentum
Pi  : current response to the linear momentum; equals density * identity
      for exact states, which restores the usual diamagnetic current.
The electric current is minus the particle current.
Printed currents are j*m_e/(e*B), in angstrom^-2.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as const
from pyscf import gto, dft

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
ALPHA2_PPM = const.fine_structure**2 * 1e6
NANOAMP_PER_TESLA = const.e**2 / const.m_e * 1e9


# ---------- commutator of total position and an interacting Hamiltonian ----
q1, q2 = sp.symbols("q1 q2", real=True)
wave = sp.Function("wave")(q1, q2)
potential = sp.Function("potential")(q1, q2)


def two_body_h(f):
    return -(sp.diff(f, q1, 2) + sp.diff(f, q2, 2)) / 2 + potential * f


commutator = two_body_h((q1 + q2) * wave) - (q1 + q2) * two_body_h(wave)
minus_i_momentum = -(sp.diff(wave, q1) + sp.diff(wave, q2))
assert sp.expand(commutator - minus_i_momentum) == 0

# ---------- anisotropic harmonic well, solved symbolically -----------------
x, y, z, dx, dy = sp.symbols("x y z dx dy", real=True)
wx, wy, wz = sp.symbols("wx wy wz", positive=True)
psi = sp.exp(-(wx * x**2 + wy * y**2 + wz * z**2) / 2)
density = sp.sqrt(wx * wy * wz / sp.pi**3) * psi**2


def well_h(f):
    kinetic = -sum(sp.diff(f, q, 2) for q in (x, y, z)) / 2
    return kinetic + (wx**2 * x**2 + wy**2 * y**2 + wz**2 * z**2) * f / 2


# first-order wavefunction = i * phase * psi, for an arbitrary fixed origin
phase_L = -(wy - wx) / (2 * (wx + wy)) * x * y
phase = phase_L + (-dy * x + dx * y) / 2
perturbed = -sp.I / 2 * ((x - dx) * sp.diff(psi, y)
                         - (y - dy) * sp.diff(psi, x))
first = sp.I * phase * psi
energy0 = (wx + wy + wz) / 2
assert sp.simplify((well_h(first) - energy0 * first + perturbed) / psi) == 0

para = [sp.diff(phase, x), sp.diff(phase, y)]
dia = [-(y - dy) / 2, (x - dx) / 2]
closed = [-wy * y / (wx + wy), wx * x / (wx + wy)]
at_point = {dx: x, dy: y}
for c in range(2):
    assert sp.simplify(para[c] + dia[c] - closed[c]) == 0
    assert sp.simplify(dia[c].subs(at_point)) == 0
    assert sp.simplify(para[c].subs(at_point) - closed[c]) == 0
# inserting d = r before differentiating loses the momentum response
early_phase = sp.expand(phase.subs(at_point))
early = [sp.diff(early_phase, x), sp.diff(early_phase, y)]


def divergence(v):
    return sp.simplify((sp.diff(density * v[0], x)
                        + sp.diff(density * v[1], y)) / density)


assert divergence(closed) == 0
assert divergence(early) != 0

well_eV = (4.0, 8.0, 8.0)
well_point = (0.5, 0.5, 0.0)
values = dict(zip((wx, wy, wz), [e / HARTREE for e in well_eV]))
values.update(dict(zip((x, y, z), [q / BOHR for q in well_point])))


def well_number(vector, origin):
    place = dict(values)
    place.update(origin)
    return [float((density * c).subs(place)) / BOHR**2 for c in vector]


zero = {dx: 0, dy: 0}
own = {dx: values[x], dy: values[y]}
para_0 = well_number(para, zero)
dia_0 = well_number(dia, zero)
para_r = well_number(para, own)
momentum_part = [a - b for a, b in zip(para_r, para_0)]
early_r = well_number(early, zero)


def show(label, vector, unit="A^-2"):
    print(f"{label}: {vector[0]:.5f}, {vector[1]:.5f} {unit}")


print("A = angstrom; currents are j*m_e/(e*B), components x, y")
print("WELL: hbar*omega x, y, z: %.1f, %.1f, %.1f eV" % well_eV)
print("point x, y, z: %.1f, %.1f, %.1f A" % well_point)
print(f"density: {float(density.subs(values)) / BOHR**3:.5f} A^-3")
show("paramagnetic, origin 0", para_0)
show("diamagnetic, origin 0", dia_0)
show("momentum response, d=r", momentum_part)
show("diamagnetic, d=r", well_number(dia, own))
show("total, d=r", para_r)
show("wrong: d=r inserted too early", early_r)
show("electric current/B", [-NANOAMP_PER_TESLA * c for c in para_r],
     "nA/(T A^2)")


# ---------- Kohn-Sham response with a local potential ----------------------
def solve_lda(mol):
    mf = dft.RKS(mol)
    mf.xc = "lda,vwn"
    mf.grids.level = 2
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    grid = dft.gen_grid.Grids(mol)
    grid.level = 3
    grid.build()
    n = mol.nelectron // 2
    s = SimpleNamespace(mol=mol, n=n, r=grid.coords, w=grid.weights,
                        C=mf.mo_coeff, e=mf.mo_energy, dm=mf.make_rdm1())
    s.ao = dft.numint.eval_ao(mol, s.r, deriv=1)
    s.occ, s.virt = s.C[:, :n], s.C[:, n:]
    s.gap = s.e[n:, None] - s.e[None, :n]
    s.phi, s.grad = orbital_values(s.ao, s.occ)
    s.V = [resolvent(s, s.grad[k]) for k in range(3)]
    s.Pi = momentum_response(s, s.ao, s.phi, s.grad)
    s.U = {}
    return s


def orbital_values(ao, coef):
    return ao[0] @ coef, np.array([ao[k] @ coef for k in (1, 2, 3)])


def resolvent(s, target):
    """AO coefficients of Q/(h-e_i) acting on functions given on the grid."""
    overlap = s.virt.T @ (s.ao[0].T @ (s.w[:, None] * target))
    return s.virt @ (overlap / s.gap)


def flow(ao, phi, dphi, coef):
    f, df = orbital_values(ao, coef)
    return 2 * np.sum(phi * df - f * dphi, axis=-1)


def momentum_response(s, ao, phi, dphi):
    """Pi[j, k, point]: current component j, momentum component k."""
    return -np.array([flow(ao, phi, dphi, v) for v in s.V]).transpose(1, 0, 2)


def z_cross(r):
    return np.array([-r[:, 1], r[:, 0], np.zeros(len(r))])


def angular_response(s, origin):
    key = tuple(origin)
    if key not in s.U:
        rel = s.r - origin
        lz_phi = rel[:, 0, None] * s.grad[1] - rel[:, 1, None] * s.grad[0]
        s.U[key] = 0.5 * resolvent(s, lz_phi)
    return s.U[key]


def currents(s, origin, point=None):
    """Common-origin and d(r)=r currents, on the grid or at one point."""
    if point is None:
        ao, r, phi, dphi, Pi = s.ao, s.r, s.phi, s.grad, s.Pi
    else:
        r = point[None, :]
        ao = dft.numint.eval_ao(s.mol, r, deriv=1)
        phi, dphi = orbital_values(ao, s.occ)
        Pi = momentum_response(s, ao, phi, dphi)
    para_current = flow(ao, phi, dphi, angular_response(s, origin))
    rho = 2 * np.sum(phi**2, axis=1)
    arm = z_cross(r - origin)
    common = para_current + 0.5 * rho * arm
    continuous = para_current + 0.5 * np.einsum("jkn,kn->jn", Pi, arm)
    return SimpleNamespace(rho=rho, Pi=Pi, common=common, cont=continuous)


def shielding(s, j):
    """zz shielding in ppm of a nucleus at the coordinate origin."""
    dist = np.linalg.norm(s.r, axis=1)
    torque = s.r[:, 0] * j[1] - s.r[:, 1] * j[0]
    return ALPHA2_PPM * np.sum(s.w * torque / dist**3)


def finite_field_current(s, point, field):
    """Diagonalize in a small field with the gauge origin at the point."""
    rel = s.r - point
    lz_ao = rel[:, 0, None] * s.ao[2] - rel[:, 1, None] * s.ao[1]
    K = s.C.T @ (s.ao[0].T @ (s.w[:, None] * lz_ao)) @ s.C
    K = 0.5 * (K - K.T)
    _, vec = np.linalg.eigh(np.diag(s.e) - 0.5j * field * K)
    ao = dft.numint.eval_ao(s.mol, point[None, :], deriv=1)
    phi, dphi = orbital_values(ao, s.C @ vec[:, :s.n])
    return 2 * np.sum((phi.conj() * dphi).imag, axis=-1)[:, 0] / field


# ---------- beryllium: Lamb formula and the role of tight p functions ------
exponents = [0.03 * 2.6**k for k in range(12)]
origin0 = np.zeros(3)
be_sigma = []
for p_limit in (np.inf, 1.0):
    shells = [[0, [a, 1.0]] for a in exponents]
    shells += [[1, [a, 1.0]] for a in exponents if a < p_limit]
    atom = gto.M(atom="Be 0 0 0", basis={"Be": shells}, verbose=0)
    s = solve_lda(atom)
    c = currents(s, origin0)
    inverse_r = -np.sum(s.dm * atom.intor("int1e_nuc")) / 4
    lamb = ALPHA2_PPM * inverse_r / 3
    assert abs(shielding(s, c.common) / lamb - 1) < 1e-3
    be_sigma.append(shielding(s, c.cont))
error_full, error_cut = [abs(v / lamb - 1) for v in be_sigma]
assert error_full < 0.01
assert error_cut > 5 * error_full
print("BERYLLIUM, LDA, shielding")
print(f"Lamb formula: {lamb:.2f} ppm")
print(f"d=r, p exponents same as s: {be_sigma[0]:.2f} ppm")
print(f"d=r, p exponents below 1 bohr^-2 only: {be_sigma[1]:.2f} ppm")


# ---------- water in three bases ------------------------------------------
def uncontracted(name, symbol):
    pairs = {(b[0], row[0]) for b in gto.basis.load(name, symbol)
             for row in b[1:]}
    return [[l, [a, 1.0]] for l, a in sorted(pairs)]


oxygen = uncontracted("aug-cc-pvdz", "O")
p_max = max(row[0] for l, row in oxygen if l == 1)
d_max = max(row[0] for l, row in oxygen if l == 2)
tight = [(1, 3 * p_max), (1, 9 * p_max), (2, 3 * d_max)]
oxygen += [[l, [a, 1.0]] for l, a in tight]

geometry = [("O", (0.0, 0.0, 0.0)), ("H", (0.76, 0.59, 0.0)),
            ("H", (-0.76, 0.59, 0.0))]
bases = [("STO-3G", "sto-3g"), ("cc-pVDZ", "cc-pvdz"),
         ("uncontracted aug-cc-pVDZ + tight p, d on O",
          {"O": oxygen, "H": uncontracted("aug-cc-pvdz", "H")})]
probe_A = np.array([0.5, 0.3, 0.4])
far_A = np.array([0.0, 10.0, 0.0])
probe, far = probe_A / BOHR, far_A / BOHR

print("WATER, LDA, field along z, normal to the plane")
for symbol, place in geometry[:2]:
    print(f"{symbol} at %.2f, %.2f, %.2f A" % place)
print("second H: mirror image, x reversed")
print("probe point: %.1f, %.1f, %.1f A" % tuple(probe_A))
print("far origin: %.1f, %.1f, %.1f A" % tuple(far_A))
print("tight exponents added on O in the last basis:")
print(" p %.2f, p %.2f, d %.2f bohr^-2" % tuple(a for _, a in tight))

sum_errors, local_errors, sigma_gaps = [], [], []
for label, basis in bases:
    mol = gto.M(atom=geometry, basis=basis, unit="Angstrom", verbose=0)
    s = solve_lda(mol)
    near_c = currents(s, origin0)
    far_c = currents(s, far)

    # integral of Pi on the grid against analytic momentum integrals
    D = np.array([s.virt.T @ (-m) @ s.occ for m in mol.intor("int1e_ipovlp")])
    sum_matrix = 4 * np.einsum("jai,kai->jk", D, D / s.gap)
    sum_grid = np.einsum("jkn,n->jk", near_c.Pi, s.w)
    assert np.allclose(sum_matrix, sum_grid, atol=0.01)

    # change of origin: conventional current drifts, d(r)=r current does not
    shift = z_cross(np.tile(far, (len(s.r), 1)))
    drift = -0.5 * (near_c.rho * shift
                    - np.einsum("jkn,kn->jn", near_c.Pi, shift))
    assert np.allclose(far_c.common - near_c.common, drift, atol=1e-6)
    assert np.allclose(far_c.cont, near_c.cont, atol=1e-6)

    if label == "cc-pVDZ":
        for point in (probe, np.array([-0.9, 0.7, 0.5]),
                      np.array([0.3, -1.1, 0.8])):
            formula = currents(s, origin0, point).cont[:, 0]
            direct = finite_field_current(s, point, 1e-3)
            assert np.allclose(formula, direct, rtol=1e-3, atol=1e-4)

    deviation = near_c.Pi - near_c.rho * np.eye(3)[:, :, None]
    size = np.sqrt(np.sum(deviation**2, axis=(0, 1)))
    local = np.sum(s.w * size) / (np.sqrt(3) * mol.nelectron)
    mean_sum = np.trace(sum_matrix) / 3
    sig_near = shielding(s, near_c.common)
    sig_far = shielding(s, far_c.common)
    sig_cont = shielding(s, near_c.cont)
    sum_errors.append(abs(mean_sum - mol.nelectron))
    local_errors.append(local)
    sigma_gaps.append(abs(sig_cont - sig_near))

    p_near = currents(s, origin0, probe)
    p_far = currents(s, far, probe)
    print(f"{label}, {mol.nao} functions")
    print(f" momentum sum, mean of xx, yy, zz: {mean_sum:.3f} of {mol.nelectron} electrons")
    print(f" mean local error of Pi: {100 * local:.1f} %")
    show(" j, origin at O", p_near.common[:, 0] / BOHR**2)
    show(" j, far origin", p_far.common[:, 0] / BOHR**2)
    show(" j, d=r", p_near.cont[:, 0] / BOHR**2)
    print(f" sigma_zz(O): origin O {sig_near:.1f}, far {sig_far:.1f}, "
          f"d=r {sig_cont:.1f} ppm")

assert sum_errors[-1] == min(sum_errors)
assert local_errors[-1] == min(local_errors)
assert sigma_gaps[-1] < sigma_gaps[0]
final = -NANOAMP_PER_TESLA * p_near.cont[:, 0] / BOHR**2
show("last basis, d=r, electric current/B", final, "nA/(T A^2)")
print("no test failed")
```

Running it gives:

```
A = angstrom; currents are j*m_e/(e*B), components x, y
WELL: hbar*omega x, y, z: 4.0, 8.0, 8.0 eV
point x, y, z: 0.5, 0.5, 0.0 A
density: 0.09215 A^-3
paramagnetic, origin 0: -0.00768, -0.00768 A^-2
diamagnetic, origin 0: -0.02304, 0.02304 A^-2
momentum response, d=r: -0.02304, 0.02304 A^-2
diamagnetic, d=r: 0.00000, 0.00000 A^-2
total, d=r: -0.03072, 0.01536 A^-2
wrong: d=r inserted too early: -0.00768, -0.00768 A^-2
electric current/B: 0.86555, -0.43278 nA/(T A^2)
BERYLLIUM, LDA, shielding
Lamb formula: 148.00 ppm
d=r, p exponents same as s: 147.99 ppm
d=r, p exponents below 1 bohr^-2 only: 32.13 ppm
WATER, LDA, field along z, normal to the plane
O at 0.00, 0.00, 0.00 A
H at 0.76, 0.59, 0.00 A
second H: mirror image, x reversed
probe point: 0.5, 0.3, 0.4 A
far origin: 0.0, 10.0, 0.0 A
tight exponents added on O in the last basis:
 p 53.10, p 159.30, d 3.56 bohr^-2
STO-3G, 7 functions
 momentum sum, mean of xx, yy, zz: 1.467 of 10 electrons
 mean local error of Pi: 90.2 %
 j, origin at O: -0.15651, 0.32186 A^-2
 j, far origin: 2.76202, -2.40531 A^-2
 j, d=r: 0.07970, 0.00232 A^-2
 sigma_zz(O): origin O 166.7, far -694.8, d=r -209.0 ppm
cc-pVDZ, 24 functions
 momentum sum, mean of xx, yy, zz: 6.534 of 10 electrons
 mean local error of Pi: 40.9 %
 j, origin at O: -0.07569, 0.27671 A^-2
 j, far origin: 0.22875, -0.56571 A^-2
 j, d=r: -0.02860, 0.22877 A^-2
 sigma_zz(O): origin O 271.2, far 220.6, d=r 0.9 ppm
uncontracted aug-cc-pVDZ + tight p, d on O, 68 functions
 momentum sum, mean of xx, yy, zz: 9.797 of 10 electrons
 mean local error of Pi: 7.0 %
 j, origin at O: -0.07273, 0.28819 A^-2
 j, far origin: 0.10922, 0.17122 A^-2
 j, d=r: -0.05591, 0.26704 A^-2
 sigma_zz(O): origin O 305.5, far 289.3, d=r 296.3 ppm
last basis, d=r, electric current/B: 1.57545, -7.52503 nA/(T A^2)
no test failed
```
